# Hidden SU(2) symmetry of the triangular Hubbard model at phase 2π/3: verification in Python

```python
# RESULT UNDER TEST
# Triangular-lattice Hubbard model with hopping -t exp(i*sigma*phi) along the
# oriented bonds a1, a2, a3 = -a1-a2 (sigma = +1 up, -1 down) and repulsion U.
# At phi = 2 pi/3 the site phases theta = (2 pi/3)(n1+n2) remove the bond phase,
# and S^z together with sum_j exp(2 i theta_j) S_j^+ generate an exact SU(2).
# The second half extracts t and phi from a continuum model of twisted WSe2:
# hole energies are labelled by the crystal momentum of the missing electron.
import numpy as np
from scipy import constants as const

PHI = 2 * np.pi / 3
BONDS = [(1, 0), (0, 1), (-1, -1)]


def annihilators(modes):
    """Jordan-Wigner matrices of fermion annihilation operators."""
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    result = []
    for m in range(modes):
        op = np.eye(1)
        for q in range(modes):
            op = np.kron(op, sign if q < m else lower if q == m else one)
        result.append(op)
    return result


# ---------- many-body test: open four-site rhombus, full Fock space ----------
sites = [(0, 0), (1, 0), (0, 1), (1, 1)]
ops = annihilators(8)
up, down = ops[0::2], ops[1::2]
theta = [PHI * ((n1 + n2) % 3) for n1, n2 in sites]
number_up = [c.T @ c for c in up]
number_down = [c.T @ c for c in down]


def rhombus_hamiltonian(phi, t=1.0, U=7.0, V=1.3):
    H = np.zeros((256, 256), complex)
    for i, (x, y) in enumerate(sites):
        H += U * number_up[i] @ number_down[i]
        for dx, dy in BONDS:
            if (x + dx, y + dy) in sites:
                j = sites.index((x + dx, y + dy))
                hop = -t * (np.exp(1j * phi) * up[j].T @ up[i]
                            + np.exp(-1j * phi) * down[j].T @ down[i])
                H += hop + hop.conj().T
                H += V * (number_up[i] + number_down[i]) @ (number_up[j] + number_down[j])
    return H


def commutator_size(A, B):
    return np.abs(A @ B - B @ A).max()


H_phase = rhombus_hamiltonian(PHI)
plain_raise = sum(a.T @ b for a, b in zip(up, down))
hidden_raise = sum(np.exp(2j * th) * a.T @ b for th, a, b in zip(theta, up, down))
hidden_error = commutator_size(H_phase, hidden_raise)
plain_error = commutator_size(H_phase, plain_raise)
exponent = sum(th * np.diag(nu - nd) for th, nu, nd in zip(theta, number_up, number_down))
gauge = np.exp(1j * exponent)
mapped = gauge[:, None] * rhombus_hamiltonian(0.0) * gauge.conj()[None, :]
map_error = np.abs(mapped - H_phase).max()
assert hidden_error < 1e-11 and map_error < 1e-11
assert plain_error > 0.1
print("Four-site cluster, t = 1, U = 7, neighbour repulsion 1.3 (units of t)")
print(f"largest element of [H, hidden S+]: {hidden_error:.1e} t")
print(f"largest element of [H, uniform S+]: {plain_error:.3f} t")
print(f"largest error of the gauge map: {map_error:.1e} t")


# ---------- periodic lattices: do two-particle levels form spin multiplets? ----------
def hopping_matrix(L, phi):
    h = np.zeros((L * L, L * L), complex)
    for x in range(L):
        for y in range(L):
            for dx, dy in BONDS:
                h[((x + dx) % L) * L + (y + dy) % L, x * L + y] -= np.exp(1j * phi)
    return h + h.conj().T


def opposite_spin_levels(L, phi, U=8.0):
    h, one = hopping_matrix(L, phi), np.eye(L * L)
    H = np.kron(h, one) + np.kron(one, h.conj()) + U * np.diag(one.ravel())
    return np.linalg.eigvalsh(H)


def multiplet_mismatch(L, phi):
    """Largest distance of an up-up level from the nearest up-down level."""
    e = np.linalg.eigvalsh(hopping_matrix(L, phi))
    first, second = np.triu_indices(L * L, 1)
    parallel = e[first] + e[second]
    mixed = opposite_spin_levels(L, phi)
    return np.abs(parallel[:, None] - mixed[None, :]).min(axis=1).max()


good_torus, bad_torus = multiplet_mismatch(3, PHI), multiplet_mismatch(4, PHI)
assert good_torus < 1e-9 and bad_torus > 1e-3
assert np.allclose(opposite_spin_levels(3, PHI), opposite_spin_levels(3, 0.0), atol=1e-9)
symmetric = [20 * m for m in range(19) if multiplet_mismatch(3, m * np.pi / 9) < 1e-6]
assert symmetric == [60 * n for n in range(7)]
print("Two particles on a torus, U = 8 t")
print(f"multiplet mismatch, 3x3 torus, phi = 120 deg: {good_torus:.1e} t")
print(f"multiplet mismatch, 4x4 torus, phi = 120 deg: {bad_torus:.4f} t")
print(f"mismatch, 3x3 torus, phi = 20 deg: {multiplet_mismatch(3, np.pi / 9):.4f} t")
print("phases with multiplets, scan in 20 deg steps (deg):", symmetric)

# ---------- band as a valley-opposite momentum shift ----------
L = 6
grid = np.array([(x, y) for x in range(L) for y in range(L)])
for sigma in (1, -1):
    h = hopping_matrix(L, sigma * PHI)
    for m in grid:
        k = 2 * np.pi * m / L
        wave = np.exp(1j * grid @ k)
        shifted = k - sigma * np.array([PHI, PHI])
        energy = -2 * sum(np.cos(np.dot(shifted, bond)) for bond in BONDS)
        assert np.allclose(h @ wave, energy * wave, atol=1e-11)

# ---------- superexchange from explicit second-order matrices ----------
c = annihilators(4)  # site i up, site i down, site j up, site j down
t_pair, U_pair = 1.0, 10.0
J_pair = 4 * t_pair**2 / U_pair
n = [a.T @ a for a in c]
single_i = np.diag(n[0] + n[1]) == 1
single_j = np.diag(n[2] + n[3]) == 1
spin_states = np.where(single_i & single_j)[0]


def exchange_matrix(phi):
    T = -t_pair * (np.exp(1j * phi) * c[2].T @ c[0] + np.exp(-1j * phi) * c[3].T @ c[1])
    T = T + T.conj().T
    return -(T @ T)[np.ix_(spin_states, spin_states)] / U_pair


def spin(a, b):
    plus = a.T @ b
    full = [(plus + plus.T) / 2, (plus - plus.T) / 2j, (a.T @ a - b.T @ b) / 2]
    return [s[np.ix_(spin_states, spin_states)] for s in full]


Si, Sj = spin(c[0], c[1]), spin(c[2], c[3])
planar = Si[0] @ Sj[0] + Si[1] @ Sj[1]
axial = Si[2] @ Sj[2]
cross = Si[0] @ Sj[1] - Si[1] @ Sj[0]
for phi in (0.0, 0.37, PHI):
    formula = J_pair * (axial + np.cos(2 * phi) * planar
                        - np.sin(2 * phi) * cross - np.eye(4) / 4)
    assert np.allclose(exchange_matrix(phi), formula, atol=1e-12)
pair_H = exchange_matrix(PHI)
print("Spin exchange on a bond at phi = 120 deg, in units of J = 4 t^2/U")
for label, operator in (("SzSz", axial), ("SxSx+SySy", planar), ("(Si x Sj)_z", cross)):
    weight = np.trace(pair_H @ operator).real / np.trace(operator @ operator).real
    print(f"coefficient of {label}: {weight / J_pair:.4f} J")
vacuum = np.zeros(16)
vacuum[0] = 1.0
for step in (0.0, -PHI, PHI):
    create_i = (c[0].T + c[1].T) / np.sqrt(2)
    create_j = (c[2].T + np.exp(1j * step) * c[3].T) / np.sqrt(2)
    state = (create_i @ create_j @ vacuum)[spin_states]
    value = (state.conj() @ pair_H @ state).real
    assert abs(value - J_pair / 4 * (np.cos(step + 2 * PHI) - 1)) < 1e-12
    print(f"bond energy, in-plane spin step {np.degrees(step):.0f} deg: {value / J_pair:.4f} J")

# ---------- continuum model of twisted WSe2, energies in meV, lengths in nm ----------
twist_deg, lattice_nm, mass = 3.0, 0.33, 0.43
V_moire, psi_deg, w_tunnel = 9.0, 128.0, 18.0
bias_example = 100.0
period = lattice_nm / (2 * np.sin(np.radians(twist_deg) / 2))
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e21  # meV nm^2
G_length = 4 * np.pi / (np.sqrt(3) * period)
b1 = G_length * np.array([1.0, 0.0])
b2 = G_length * np.array([0.5, np.sqrt(3) / 2])
corner = 4 * np.pi / (3 * period)
kappa_bottom = corner * np.array([-np.sqrt(3) / 2, -0.5])
kappa_top = corner * np.array([-np.sqrt(3) / 2, 0.5])
angles = np.radians([30, 150, 270])
R_near = period * np.column_stack([np.cos(angles), np.sin(angles)])
cut = 4
G_index = [(m, q) for m in range(-cut, cut + 1) for q in range(-cut, cut + 1)
           if abs(m + q) <= cut]
G_vectors = np.array([m * b1 + q * b2 for m, q in G_index])
size = len(G_index)
mesh = 12
integers = np.rint(np.fft.fftfreq(mesh) * mesh)
p_mesh = np.array([(i * b1 + j * b2) / mesh for i in integers for j in integers])


def hole_bands(bias, tunnel):
    """Two lowest hole bands at kappa_bottom + p for all mesh vectors p."""
    static = np.zeros((2 * size, 2 * size), complex)
    phase = np.exp(1j * np.radians(psi_deg))
    for row, (m1, q1) in enumerate(G_index):
        for col, (m2, q2) in enumerate(G_index):
            d = (m1 - m2, q1 - q2)
            if d in [(1, 0), (-1, 1), (0, -1)]:
                static[row, col] -= V_moire * phase
                static[size + row, size + col] -= V_moire * phase.conjugate()
            if d in [(-1, 0), (1, -1), (0, 1)]:
                static[row, col] -= V_moire * phase.conjugate()
                static[size + row, size + col] -= V_moire * phase
            if d in [(0, 0), (0, -1), (1, -1)]:
                static[row, size + col] -= tunnel
                static[size + col, row] -= tunnel
    levels = []
    for p in p_mesh:
        bottom = kinetic * np.sum((p + G_vectors)**2, axis=1) - bias / 2
        top = kinetic * np.sum((p + kappa_bottom - kappa_top + G_vectors)**2, axis=1) + bias / 2
        levels.append(np.linalg.eigvalsh(static + np.diag(np.concatenate([bottom, top])))[:2])
    return np.array(levels)


def hopping(energies, R):
    return np.mean(energies * np.exp(1j * (p_mesh + kappa_bottom) @ R))


def near_hopping(energies):
    """t and phi, after checking that the three oriented bonds agree."""
    values = np.array([-hopping(energies, R) for R in R_near])
    assert np.abs(values - values.mean()).max() < 1e-4 * abs(values.mean())
    return abs(values.mean()), np.angle(values.mean())


def odd_part(energies):
    square = energies.reshape(mesh, mesh)
    flip = (-np.arange(mesh)) % mesh
    return np.abs(square - square[np.ix_(flip, flip)]).max() / 2


t_single, phi_single = near_hopping(hole_bands(bias_example, 0.0)[:, 0])
assert abs(phi_single - PHI) < 1e-5
t_far, phi_far = near_hopping(hole_bands(2000.0, w_tunnel)[:, 0])
assert abs(phi_far - PHI) < 0.01
print("Twisted WSe2, rough typical parameters")
print(f"twist {twist_deg:.1f} deg, lattice constant {lattice_nm:.2f} nm, mass {mass:.2f} m_e")
print(f"moire potential V {V_moire:.0f} meV, its phase {psi_deg:.0f} deg")
print(f"interlayer tunnelling w {w_tunnel:.0f} meV")
print(f"moire period: {period:.2f} nm")
print(f"no tunnelling: t = {t_single:.3f} meV, phi = {np.degrees(phi_single):.4f} deg")
print(f"bias 2000 meV (limit check only): phi = {np.degrees(phi_far):.4f} deg")
for bias in (60.0, bias_example, 150.0):
    bands = hole_bands(bias, w_tunnel)
    t_now, phi_now = near_hopping(bands[:, 0])
    print(f"bias {bias:.0f} meV: t = {t_now:.3f} meV, phi = {np.degrees(phi_now):.2f} deg, "
          f"odd part = {odd_part(bands[:, 0]):.3f} meV")
    if bias == bias_example:
        example, t_ex, phi_ex = bands, t_now, phi_now

# ---------- sizes of some neglected effects for the example ----------
# J is the superexchange from bare hopping, not the total exchange of the material.
# Direct exchange between neighbouring orbitals is not computed here. It has the
# opposite sign, can exceed J, and can dominate the residual symmetry breaking.
# The hBN field is that beside the empty layer; the charge of the occupied layer
# makes the field in the hBN on its own side higher.
U_ex, epsilon, temperature = 80.0, 10.0, 0.1
layer_distance, eps_layer, eps_hbn = 0.65, 7.0, 3.5
direct_gap = (example[:, 1] - example[:, 0]).min()
assert direct_gap > 0
band_gap = example[:, 1].min() - example[:, 0].max()
width = np.ptp(example[:, 0])
delta = phi_ex - PHI
J_ex = 4 * t_ex**2 / U_ex
V_near = const.e / (4 * np.pi * const.epsilon_0 * epsilon * period * 1e-9) * 1e3
J_near = 4 * t_ex**2 / (U_ex - V_near)
kelvin = const.e * 1e-3 / const.k
field = bias_example * 1e-3 / (layer_distance * 1e-7) * 1e-6
print(f"Example at bias {bias_example:.0f} meV, chosen U = {U_ex:.0f} meV")
print(f"bandwidth: {width:.2f} meV; U/t: {U_ex / t_ex:.1f}")
print(f"smallest direct gap to next hole band: {direct_gap:.2f} meV")
print(f"overall gap to next hole band (negative = overlap): {band_gap:.2f} meV")
print(f"phi minus 120 deg: {np.degrees(delta):.3f} deg")
for label, R in (("first", R_near[0]), ("second", R_near[0] - R_near[1]),
                 ("third", 2 * R_near[0])):
    amplitude = hopping(example[:, 0], R) * np.exp(-1j * kappa_bottom @ R)
    print(f"{label}-neighbour amplitude after gauge map: real {amplitude.real:.4f}, "
          f"imaginary {amplitude.imag:.4f} meV")
print(f"J = 4t^2/U: {J_ex:.4f} meV = {J_ex * kelvin:.2f} K")
print(f"residual DM term of bare superexchange J|sin(2 delta)|: {J_ex * abs(np.sin(2 * delta)):.4f} meV")
print(f"residual planar anisotropy of bare superexchange J(1-cos(2 delta)): {J_ex * (1 - np.cos(2 * delta)):.5f} meV")
print(f"neighbour repulsion, chosen dielectric constant {epsilon:.0f}: {V_near:.1f} meV")
print(f"superexchange J with neighbour repulsion, without direct exchange, 4t^2/(U-V): {J_near:.4f} meV")
print(f"thermal energy at {temperature:.1f} K: {temperature / kelvin:.4f} meV")
print(f"layer distance {layer_distance:.2f} nm, dielectric constants: "
      f"WSe2 {eps_layer:.1f}, hBN {eps_hbn:.1f}")
print(f"field between layers: {field:.2f} MV/cm; in hBN beside the empty layer: {field * eps_layer / eps_hbn:.2f} MV/cm")
print("all tests passed")
```

Printed output:

```
Four-site cluster, t = 1, U = 7, neighbour repulsion 1.3 (units of t)
largest element of [H, hidden S+]: 1.2e-15 t
largest element of [H, uniform S+]: 1.732 t
largest error of the gauge map: 7.9e-15 t
Two particles on a torus, U = 8 t
multiplet mismatch, 3x3 torus, phi = 120 deg: 9.8e-15 t
multiplet mismatch, 4x4 torus, phi = 120 deg: 0.2782 t
mismatch, 3x3 torus, phi = 20 deg: 0.1765 t
phases with multiplets, scan in 20 deg steps (deg): [0, 60, 120, 180, 240, 300, 360]
Spin exchange on a bond at phi = 120 deg, in units of J = 4 t^2/U
coefficient of SzSz: 1.0000 J
coefficient of SxSx+SySy: -0.5000 J
coefficient of (Si x Sj)_z: 0.8660 J
bond energy, in-plane spin step 0 deg: -0.3750 J
bond energy, in-plane spin step -120 deg: -0.3750 J
bond energy, in-plane spin step 120 deg: 0.0000 J
Twisted WSe2, rough typical parameters
twist 3.0 deg, lattice constant 0.33 nm, mass 0.43 m_e
moire potential V 9 meV, its phase 128 deg
interlayer tunnelling w 18 meV
moire period: 6.30 nm
no tunnelling: t = 2.600 meV, phi = 120.0000 deg
bias 2000 meV (limit check only): phi = 119.9972 deg
bias 60 meV: t = 2.817 meV, phi = 119.59 deg, odd part = 0.696 meV
bias 100 meV: t = 2.803 meV, phi = 119.42 deg, odd part = 0.322 meV
bias 150 meV: t = 2.758 meV, phi = 119.63 deg, odd part = 0.161 meV
Example at bias 100 meV, chosen U = 80 meV
bandwidth: 25.28 meV; U/t: 28.5
smallest direct gap to next hole band: 16.86 meV
overall gap to next hole band (negative = overlap): 12.38 meV
phi minus 120 deg: -0.579 deg
first-neighbour amplitude after gauge map: real -2.8025, imaginary 0.0283 meV
second-neighbour amplitude after gauge map: real 0.5179, imaginary -0.0000 meV
third-neighbour amplitude after gauge map: real 0.2694, imaginary -0.0145 meV
J = 4t^2/U: 0.3927 meV = 4.56 K
residual DM term of bare superexchange J|sin(2 delta)|: 0.0079 meV
residual planar anisotropy of bare superexchange J(1-cos(2 delta)): 0.00008 meV
neighbour repulsion, chosen dielectric constant 10: 22.8 meV
superexchange J with neighbour repulsion, without direct exchange, 4t^2/(U-V): 0.5497 meV
thermal energy at 0.1 K: 0.0086 meV
layer distance 0.65 nm, dielectric constants: WSe2 7.0, hBN 3.5
field between layers: 1.54 MV/cm; in hBN beside the empty layer: 3.08 MV/cm
all tests passed
```
